\section*{Loss Tangent of a Planar Gate Stack from Its Layers}

\section{Setting and conventions}

A gate insulator can be a stack of thin films, each with its own permittivity and dielectric loss. The problem is to find how these losses combine in the loss tangent measured between the two electrodes.

The stack has $N$ uniform, parallel layers. Layer $i$ has thickness $t_i$, real relative permittivity $k_i>0$ and loss tangent $d_i\ge 0$. The electrodes are ideal and edge fields are neglected. A small voltage $\mathrm{Re}(Ve^{i\omega t})$ is applied, and the response is linear. Amplitudes are complex peak values; charge, current, capacitance and energy are per unit area. With this time factor a lossy layer has permittivity
\begin{equation}
\varepsilon_i=\varepsilon_0k_i(1-id_i).
\end{equation}
The sign is right for a passive layer: the current density $i\omega\varepsilon_iE_i=\omega\varepsilon_0k_i(i+d_i)E_i$ has a part in phase with the field, with positive coefficient. If the layer has a local ohmic conductivity $\sigma_i$, its current $\sigma_iE_i$ is included by adding $\sigma_i/(\omega\varepsilon_0k_i)$ to $d_i$.

The equivalent oxide thickness of a layer, with reference permittivity $k_{\rm ox}$, and that of the stack are
\begin{equation}
T_i=\frac{k_{\rm ox}}{k_i}\,t_i,\qquad T=\sum_iT_i .
\end{equation}
The stack has complex capacitance $C=C_r-iC_l$, with $C_r>0$, and loss tangent $\tan\delta=C_l/C_r$.

\section{(a) The complex capacitance}

Which field quantity is common to all layers? Use it to express $1/C$ through the $T_i$ and $d_i$.

\textbf{Solution.} Charge conservation and Gauss's law together make the sum of conduction and displacement current free of divergence. In a planar stack this total current density $J$ is therefore the same at every depth, even if free charge collects at the interfaces. Define $D=J/(i\omega)$, so that conduction is included in $D$. Then
\begin{equation}
D=\varepsilon_0k_i(1-id_i)E_i\quad\text{for every } i.
\end{equation}
Static fixed charge changes the static field, but not this linear ac relation, as long as the layer parameters do not depend on the static field.

The voltage is the sum of the layer voltages, and $J=i\omega CV$ gives $C=D/V$. Hence
\begin{align}
\frac1C&=\frac1D\sum_iE_it_i
=\sum_i\frac{t_i}{\varepsilon_0k_i(1-id_i)}\nonumber\\
&=\frac{1}{\varepsilon_0k_{\rm ox}}\sum_i\frac{T_i}{1-id_i},
\end{align}
where the last step uses $t_i/k_i=T_i/k_{\rm ox}$. With the shares $w_i=T_i/T$, which sum to one,
\begin{equation}
\frac1C=\frac{T}{\varepsilon_0k_{\rm ox}}\sum_i\frac{w_i}{1-id_i}.
\label{cap}
\end{equation}
The reference permittivity cancels from $w_i=(t_i/k_i)/\sum_j(t_j/k_j)$, so the shares do not depend on which oxide is chosen as reference.

\section{(b) The loss tangent}

Find $\tan\delta$ for losses of any size. Then expand it for $d_i\ll1$, keeping the first correction.

\textbf{Solution.} Multiplying numerator and denominator by $1+id_i$ gives $1/(1-id_i)=(1+id_i)/(1+d_i^2)$. Equation (\ref{cap}) becomes
\begin{equation}
\frac1C=\frac{T}{\varepsilon_0k_{\rm ox}}(a+ib),\quad
a=\sum_i\frac{w_i}{1+d_i^2},\quad
b=\sum_i\frac{w_id_i}{1+d_i^2}.
\end{equation}
Inverting,
\begin{equation}
C=\frac{\varepsilon_0k_{\rm ox}}{T}\,\frac{a-ib}{a^2+b^2},
\label{inverse}
\end{equation}
so that
\begin{equation}
\tan\delta=\frac ba=
\frac{\sum_iw_id_i/(1+d_i^2)}{\sum_iw_i/(1+d_i^2)} .
\label{full}
\end{equation}

Write $\langle f\rangle=\sum_iw_if_i$ and $m=\langle d\rangle$. Since $1/(1+d^2)=1-d^2+O(d^4)$,
\begin{align}
b&=m-\langle d^3\rangle+O(d^5),\\
a&=1-\langle d^2\rangle+O(d^4),\\
\frac1a&=1+\langle d^2\rangle+O(d^4).
\end{align}
The product is
\begin{equation}
\tan\delta=m-\left[\langle d^3\rangle-m\langle d^2\rangle\right]+O(d^5).
\label{expand}
\end{equation}
To leading order, therefore,
\begin{equation}
\boxed{\tan\delta\simeq\sum_iw_id_i=\frac{\sum_iT_id_i}{\sum_iT_i}} .
\label{result}
\end{equation}
The small-loss loss tangent is the average of the layer loss tangents, weighted by their shares of equivalent oxide thickness. There is no second-order correction. If all layers have the same loss tangent $d$, equation (\ref{full}) gives $\tan\delta=d$ for any size of $d$.

\section{(c) Sign and size of the error}

Does the average $m$ overestimate or underestimate $\tan\delta$? Find a bound on the error that does not rely on the expansion.

\textbf{Solution.} Subtract $m=ma/a$ from equation (\ref{full}):
\begin{equation}
\tan\delta-m=\frac1a\sum_iw_i\frac{d_i-m}{1+d_i^2}.
\end{equation}
Let $g(d)=d^2/(1+d^2)$, so that $1/(1+d^2)=1-g(d)$. The term with 1 vanishes because $\sum_iw_i(d_i-m)=0$. This leaves
\begin{equation}
\tan\delta-m=-\frac1a\sum_iw_i(d_i-m)g(d_i).
\label{diff}
\end{equation}
For the same reason, $g(d_i)$ may be replaced by $g(d_i)-g(m)$. Because $g$ increases for $d\ge0$, the factors $d_i-m$ and $g(d_i)-g(m)$ have the same sign. No term of the sum is negative, so $\tan\delta\le m$. Equality requires all $d_i$ to be equal.

For the size, let $d_{\max}$ be the largest $d_i$. Then $g(d_i)\le d_{\max}^2/(1+d_{\max}^2)$ and $a\ge1/(1+d_{\max}^2)$. Using both in equation (\ref{diff}),
\begin{equation}
0\le m-\tan\delta\le d_{\max}^2\sum_iw_i|d_i-m| .
\label{bound}
\end{equation}
Since $|d_i-m|\le d_i+m$, the last sum is at most $2m$. The error relative to $m$ is thus at most $2d_{\max}^2$. With every $d_i$ below 0.1 it is below 2\%.

\section{(d) Why thickness is the wrong weight}

Express $\tan\delta$ through the energy stored and dissipated in each layer, and interpret the weights.

\textbf{Solution.} Take the cycle-averaged electric energy associated with the real permittivity, and the mean dissipated power:
\begin{align}
U_i&=\tfrac14\varepsilon_0k_i|E_i|^2t_i,\\
P_i&=\tfrac12\omega\varepsilon_0k_id_i|E_i|^2t_i=2\omega d_iU_i .
\end{align}
To relate these to the terminals, use $\sum_iE_i^*t_i=V^*$ and $D=CV$:
\begin{equation}
\sum_i\varepsilon_iE_iE_i^*t_i=D\sum_iE_i^*t_i=DV^*=C|V|^2 .
\end{equation}
The real part of the left side is $4\sum_iU_i$. Its imaginary part is $-(2/\omega)\sum_iP_i$. Therefore
\begin{equation}
\tan\delta=\frac{C_l}{C_r}=\frac{\sum_iP_i}{2\omega\sum_iU_i}
=\frac{\sum_iU_id_i}{\sum_iU_i}.
\end{equation}
The weights are shares of stored energy. With common $D$, $|E_i|^2=|D|^2/[\varepsilon_0^2k_i^2(1+d_i^2)]$, and
\begin{equation}
U_i=\frac{|D|^2}{4\varepsilon_0}\,\frac{t_i}{k_i(1+d_i^2)}
\propto\frac{w_i}{1+d_i^2},
\end{equation}
in agreement with equation (\ref{full}). For small loss the energy shares become $w_i$.

A layer of high permittivity has a weak field. Its energy density varies as $k_i|E_i|^2\propto1/k_i$ at given $D$ and small loss, so it counts for less than its physical thickness suggests. Thickness shares coincide with the $w_i$ when all $k_i$ are equal.

\section{(e) Using a measured equivalent thickness}

Suppose $T$ is inferred from the measured $C_r$ as $T_{\rm app}=\varepsilon_0k_{\rm ox}/C_r$. Does this spoil the average?

\textbf{Solution.} From equation (\ref{inverse}),
\begin{equation}
\frac{T_{\rm app}}{T}=\frac{a^2+b^2}{a}=a+\frac{b^2}{a}
=1-\left[\langle d^2\rangle-m^2\right]+O(d^4).
\end{equation}
The bracket is the weighted variance of the loss tangents, which is not negative. Using $T_{\rm app}$ in the denominator of equation (\ref{result}) changes the average by a relative amount of order $d^2$, or an absolute amount of order $d^3$. That is the order already neglected, so the leading result stands.

\section{(f) An ohmic layer at low frequency}

One layer, with share $w<1$, has an ohmic loss $d=1/(\omega\tau)$, where $\tau=\varepsilon_0k/\sigma$. The others are lossless. Follow $\tan\delta$ from high to low frequency, with $k$ and $\sigma$ held fixed.

\textbf{Solution.} Multiply the numerator and denominator of equation (\ref{full}) by $1+d^2$:
\begin{equation}
\tan\delta=\frac{wd}{(1-w)(1+d^2)+w}
=\frac{wd}{1+(1-w)d^2}
=\frac{w\,\omega\tau}{\omega^2\tau^2+1-w}.
\end{equation}
For $\omega\tau\gg1$ this tends to $w/(\omega\tau)=wd$, the weighted average. For $\omega\tau\ll\sqrt{1-w}$ it tends to $w\omega\tau/(1-w)$ and falls to zero with frequency, while the average $wd$ diverges. The conducting layer then acts as a short circuit, and the voltage lies across the lossless layers. The average exceeds the true value by the factor $1+(1-w)d^2$. Small loss is thus a condition at the frequency of use, not a fixed property of the materials.

\section{(g) A three-layer stack}

Apply the results to a silicon gate stack with 0.8 nm SiO$_2$ ($k=3.9$, $d=0.002$), 2.0 nm HfO$_2$ ($k=20$, $d=0.020$) and 0.5 nm Al$_2$O$_3$ ($k=9$, $d=0.010$). Take $k_{\rm ox}=3.9$.

\textbf{Solution.} The equivalent thicknesses are
\begin{align}
T_{\rm SiO_2}&=0.8\ \text{nm},\nonumber\\
T_{\rm HfO_2}&=2.0\times3.9/20=0.390\ \text{nm},\nonumber\\
T_{\rm Al_2O_3}&=0.5\times3.9/9=0.2167\ \text{nm}.
\end{align}
Their sum is $T=1.4067$ nm, and the shares are 0.5687, 0.2773 and 0.1540. The average is
\begin{align}
m&=0.5687(0.002)+0.2773(0.020)+0.1540(0.010)\nonumber\\
&=0.001137+0.005545+0.001540=0.00822 .
\end{align}
HfO$_2$ supplies 67\% of the loss from 28\% of the equivalent thickness, because its loss tangent is the largest. Weighting by physical thickness would give 0.0141, which is 72\% too high: HfO$_2$ fills 61\% of the thickness but stores 28\% of the energy.

A numerical solution of the complex Gauss equation on a grid gives a loss tangent lower than $m$ by $1.319\times10^{-6}$. The cubic term of equation (\ref{expand}) predicts the same difference to the digits shown, and the bound (\ref{bound}) is $2.83\times10^{-6}$. Halving all losses reduces the difference by a factor 7.998, close to the 8 of a cubic law. The apparent equivalent thickness is low by a relative $6.1\times10^{-5}$.

Equation (\ref{full}) was also tested on 200 random stacks of two to five layers, with thicknesses of 0.3 to 5 nm, permittivities of 3 to 40 and loss tangents of 0.001 to 1. The largest difference from the field solution was $5.3\times10^{-14}$.

If the HfO$_2$ loss tangent is raised to 1 with all else fixed, the average gives 0.280 but the field solution 0.164. The ratio is 1.71. Part (f), which neglects the other two losses, gives $1+(1-0.2773)=1.72$.

\section{(h) What a real device adds}

Estimate how electrodes and leakage change the measured value at 10 MHz and 300 K, for a capacitor of side $1\,\mu$m with 0.5 V across the stack.

\textbf{Solution.} One correction comes from the silicon electrode. Its accumulation charge lies at a finite depth. An effective depth of 1.0 nm, held fixed, stands here for the small-signal capacitance of this charge; it is not the mean depth of the whole charge, which is larger. With $k=11.7$ this acts as a lossless series layer with $1.0\times3.9/11.7=0.333$ nm of equivalent thickness. The same average covers it:
\begin{equation}
\tan\delta\simeq0.00822\times\frac{1.4067}{1.4067+0.3333}=0.00665,
\end{equation}
a fall of 19\%. This is a rough estimate and probably a low one. With a fixed depth, the rise of the silicon Fermi energy and the change of the charge profile with bias are left out, and both matter for the silicon capacitance. If they raise the added equivalent thickness to 0.47 nm, a plausible value at this bias, the fall is 25\%. The insulator loses the same fraction of its own stored energy as before, but the added layer stores energy without loss.

Interface traps put loss into this silicon layer. Take levels spread uniformly in energy, with density $D_t=10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$ and a common capture time $\tau_t$. The standard continuum model, used here without derivation, gives them an in-phase admittance per area, divided by $\omega$, of $eD_t\ln(1+x^2)/(2x)$ with $x=\omega\tau_t$. Its largest value, near $x=2$, is $0.40\,eD_t=6.4\times10^{-9}\ \text{F/cm}^2$. Divided by the silicon layer's capacitance of $1.04\times10^{-5}\ \text{F/cm}^2$, this is a layer loss tangent of $6.2\times10^{-4}$. The layer's share is $0.333/1.740=0.19$, so the increase is at most about $1.2\times10^{-4}$ for the fixed-depth layer. It would be about $2.2\times10^{-4}$ if the silicon layer had 0.47 nm of equivalent thickness. The capacitance of the traps is neglected. These limits hold in accumulation only. There the peak, which needs $\tau_t\approx3\times10^{-8}$ s at 10 MHz, is not normally reached, because capture is much faster. In depletion the silicon capacitance is far smaller, about $1.4\times10^{-7}\ \text{F/cm}^2$ for a doping of $10^{17}\ \text{cm}^{-3}$ and 0.4 V of band bending, and the same traps can raise the loss tangent by up to about 0.04, several times the insulator value.

Electrons that tunnel directly from silicon to gate cross the whole stack, so they are a shunt conductance $G$ per area and not a local loss of one layer. The in-phase admittance becomes $\omega C_r\tan\delta+G$, and the loss tangent rises by $G/(\omega C_r)$. A WKB estimate with rough barriers and masses gives $G\approx0.1\ \text{S/cm}^2$. With $C_r=2.455\ \mu\text{F/cm}^2$, $\omega C_r\approx154\ \text{S/cm}^2$, and the rise is about $6\times10^{-4}$, or 8\% of the stack value. This is good to an order of magnitude at best: plausible changes of the barriers and tunnelling masses, such as 0.11 to 0.25 electron masses in HfO$_2$, move $G$ by a factor of ten or more either way. If $G$ and the layer loss tangents do not change with frequency, the shunt equals the dielectric loss near 0.8 MHz and exceeds it below. These figures refer to the insulator alone; with the silicon layer in series the rise is 10 to 14\% of the lower measured value and the crossover moves to 1.0 to 1.4 MHz.

A series resistance $R$ adds to the real part of the impedance. For area $A$ and small loss, the loss tangent rises by $\omega RC_rA$. With $R=50\ \Omega$ this is $7.7\times10^{-5}$, about 1\%; at fixed $R$ it grows with area and frequency. So low a resistance needs a nearby contact or a heavily doped substrate. The spreading resistance under a square of side $s$ on a substrate of resistivity $\rho$ is about $0.47\rho/s$: near $50\ \Omega$ at $0.01\ \Omega\,$cm, but $4.7\ \text{k}\Omega$ at $1\ \Omega\,$cm, where the rise is $7\times10^{-3}$, nearly as large as the dielectric loss.

The static field, if it divides capacitively and fixed charge is absent, is $(0.5\ \text{V}/T)(k_{\rm ox}/k_i)$. This is 3.6, 0.7 and 1.5 MV/cm in SiO$_2$, HfO$_2$ and Al$_2$O$_3$, below rough breakdown fields of 10, 4 and 7 MV/cm. The ratio of thickness to side is 0.003, which suggests weak edge effects but does not calculate them.

The thicknesses and permittivities are rough typical values for high-permittivity gate stacks. The loss tangents are less certain, since they depend on film preparation and frequency, and a 0.5 nm film is only roughly a uniform dielectric. The value 0.0082 therefore belongs to the model insulator. Including the silicon charge alone moves the result to about 0.0066 with the fixed depth of 1.0 nm, or about 0.0062 with 0.47 nm of added equivalent thickness. The tunnelling shunt is known too poorly to exclude a change of similar or larger size. Series resistance on a lightly doped substrate, and interface traps in depletion, can each exceed the loss of the insulator.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Random stacks: largest exact-law mismatch = 5.3e-14
Reference permittivity k_ox = 3.9
SiO2: t = 0.8 nm, k = 3.9, d = 0.002
  EOT = 0.8000 nm, EOT share = 0.5687
  thickness share = 0.2424
  solved energy share = 0.5688
  contribution w*d = 0.001137
HfO2: t = 2.0 nm, k = 20.0, d = 0.020
  EOT = 0.3900 nm, EOT share = 0.2773
  thickness share = 0.6061
  solved energy share = 0.2772
  contribution w*d = 0.005545
Al2O3: t = 0.5 nm, k = 9.0, d = 0.010
  EOT = 0.2167 nm, EOT share = 0.1540
  thickness share = 0.1515
  solved energy share = 0.1540
  contribution w*d = 0.001540
Total thickness = 3.3 nm, EOT = 1.4067 nm
Capacitance = 2.455 uF/cm2
Loss tangent, EOT average = 0.0082227
Loss tangent, field solution = 0.0082214
Loss tangent, thickness average = 0.014121
Solution minus EOT average = -1.319e-06
Predicted cubic term = -1.319e-06, bound = 2.831e-06
Remainder ratio on halving losses = 7.9984
Relative shift of apparent EOT = -6.095e-05
HfO2 d = 1.0: average = 0.2799
  field solution = 0.1640
Silicon charge: depth = 1.0 nm, k = 11.7
  added EOT = 0.3333 nm
  loss tangent with it = 0.006646
  relative change = -19.2 %
Trap density = 1.0e+11 1/(cm2 eV)
  peak trap shift of loss tangent = 1.19e-04
Frequency = 10 MHz, T = 300 K
Stack bias = 0.5 V, silicon Fermi energy = 0.1 eV
SiO2: barrier = 3.1 eV, mass = 0.50 m_e
  field = 3.55 MV/cm, rough breakdown = 10 MV/cm
HfO2: barrier = 1.5 eV, mass = 0.15 m_e
  field = 0.69 MV/cm, rough breakdown = 4 MV/cm
Al2O3: barrier = 2.5 eV, mass = 0.30 m_e
  field = 1.54 MV/cm, rough breakdown = 7 MV/cm
Tunnel current = 2.38e-02 A/cm2
  relative mesh shift = -6.5e-06
Tunnel conductance = 9.77e-02 S/cm2
  shift of loss tangent = 6.34e-04
  equals dielectric loss at 7.71e-01 MHz
Side = 1 um, series R = 50 ohm
  series shift of loss tangent = 7.71e-05
Thickness over side = 0.0033
\end{verbatim}
